# Linear and quadratic susceptibilities of a Rice-Mele chain from finite fields: test program

```python
# Result under test: for a Rice-Mele chain with polarisation
#   P(E) = P0 + chi1 E + chi2 E^2 + chi3 E^3 + chi4 E^4 + ...
# the symmetric-field quotients
#   D1 = [P(h)-P(-h)]/(2h),  D2 = [P(h)+P(-h)-2P(0)]/(2h^2)
# have least rms error at h1 = (sigma/(2|chi3|))^(1/3) and
# h2 = (sqrt(3/2) sigma/|chi4|)^(1/4), sigma = rms convergence error of P,
# and chi2 = (3 a^2/128) Delta (t1^2-t2^2) <D^-5> vanishes with inversion.
# Symbols: a cell length; t1, t2 hoppings inside/between cells; Delta onsite
# energy (+ on A, - on B); D half the local gap; N number of k points.
# Hartree atomic units; one spinless electron of charge -1 per cell.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

a = 5.0
polar = (0.12, 0.08, 0.05)          # t1, t2, Delta
N = 40
loose, tight = 1e-9, 3e-15         # residual tolerances in hartree
runs = 600
rng = np.random.default_rng(7)
twist = np.array([1.0, -1.0])      # zone-boundary phases of sites A and B


def wrap(x):
    return x - np.round(x)


def dot(x, y):
    return np.sum(x.conj() * y, axis=2, keepdims=True)


def neighbours(u):
    after, before = np.roll(u, -1, axis=1), np.roll(u, 1, axis=1)
    after[:, -1] *= twist
    before[:, 0] *= twist
    return after, before


def bloch(chain, n):
    t1, t2, delta = chain
    k = 2 * np.pi / a * np.arange(n) / n
    h = np.zeros((n, 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = delta, -delta
    h[:, 0, 1] = -(t1 * np.exp(0.5j * k * a) + t2 * np.exp(-0.5j * k * a))
    h[:, 1, 0] = h[:, 0, 1].conj()
    return h


def polarise(chain, n, fields, tol, spread=0.0):
    """Minimise the electric enthalpy for each field; return P in e."""
    field = np.asarray(fields, float).reshape(-1, 1, 1)
    h = bloch(chain, n)
    energy, vec = np.linalg.eigh(h)
    shape = (field.shape[0], n, 1)
    kick = rng.normal(size=shape) + 1j * rng.normal(size=shape)
    u = vec[None, :, :, 0] + spread * kick * vec[None, :, :, 1]
    u = u / np.linalg.norm(u, axis=2, keepdims=True)
    gaps = energy[:, 1] - energy[:, 0]
    step = 2 / (gaps.min() + gaps.max())
    coupling = 1j * field * n * a / (4 * np.pi)
    for _ in range(800):
        after, before = neighbours(u)
        lean = after / dot(u, after) - before / dot(u, before)
        g = np.einsum('kij,rkj->rki', h, u) + coupling * lean
        res = g - u * dot(u, g)
        active = np.linalg.norm(res, axis=2).max(axis=1) > tol
        if not active.any():
            break
        trial = u - step * res
        trial /= np.linalg.norm(trial, axis=2, keepdims=True)
        u = np.where(active[:, None, None], trial, u)
    else:
        raise RuntimeError("enthalpy minimisation did not converge")
    links = dot(u, neighbours(u)[0])[:, :, 0]
    return np.angle(np.prod(links, axis=1)) / (2 * np.pi)


def taylor(pol, spacing):
    """chi1..chi4 from four symmetric pairs of accurately known P."""
    m = np.arange(1, 5)
    p = pol(np.concatenate(([0.0], spacing * m, -spacing * m)))
    dp = wrap(p[1:] - p[0])
    plus, minus = dp[:4], dp[4:]
    odd = (plus - minus) / (2 * spacing * m)
    even = (plus + minus) / (2 * (spacing * m) ** 2)
    v = np.vander(m.astype(float) ** 2, increasing=True)
    o, e = np.linalg.solve(v, odd), np.linalg.solve(v, even)
    return np.array([o[0], e[0], o[1] / spacing**2, e[1] / spacing**2])


def open_dipole(chain, cells, field):
    t1, t2, delta = chain
    x = a / 2 * (np.arange(2 * cells) - cells + 0.5)
    site = np.where(np.arange(2 * cells) % 2 == 0, delta, -delta)
    bond = np.where(np.arange(2 * cells - 1) % 2 == 0, -t1, -t2)
    h = np.diag(site + field * x) + np.diag(bond, 1) + np.diag(bond, -1)
    occupied = np.linalg.eigh(h)[1][:, :cells]
    return -np.sum(np.sum(occupied**2, axis=1) * x)


def open_polarisation(fields):
    return np.array([(open_dipole(polar, 40, f) - open_dipole(polar, 30, f))
                     / (10 * a) for f in fields])


def pseudospin_series(chain, points=256):
    """chi1..chi4 from the field expansion of the pseudospin."""
    t1, t2, delta = chain
    th = 2 * np.pi * np.arange(points) / points     # th = k a / 2
    d = np.array([-(t1 + t2) * np.cos(th), (t1 - t2) * np.sin(th),
                  delta * np.ones(points)])
    size = np.sqrt(np.sum(d**2, axis=0))
    unit = d / size
    harmonic = np.fft.fftfreq(points, 1 / points) * a / 2

    def slope(f):
        return np.fft.ifft(1j * harmonic * np.fft.fft(f, axis=1), axis=1).real

    n = [-unit]

    def parallel(m):
        total = np.zeros(points)
        for j in range(1, m):
            total += 0.5 * np.sum(n[j] * n[m - j], axis=0)
        return total

    for m in range(1, 5):
        across = np.cross(unit, slope(n[-1]), axis=0) / (2 * size)
        n.append(across + parallel(m) * unit)
    return np.array([(j + 1) / (j * a) * np.mean(size * parallel(j + 1))
                     for j in range(1, 5)])


def closed_forms(chain):
    t1, t2, delta = chain
    s, q = t1 + t2, t1 - t2

    def size(x):
        return np.sqrt(delta**2 + (s * np.cos(x))**2 + (q * np.sin(x))**2)

    def f1(x):
        top = delta**2 * ((q * np.cos(x))**2 + (s * np.sin(x))**2)
        return (top + (s * q)**2) / size(x)**5

    m1 = quad(f1, 0, np.pi, points=[np.pi / 2], epsabs=0, epsrel=1e-10)[0]
    m5 = quad(lambda x: size(x)**-5, 0, np.pi, points=[np.pi / 2],
              epsabs=0, epsrel=1e-10)[0]
    return np.array([a / 16 * m1 / np.pi,
                     3 * a**2 / 128 * delta * s * q * m5 / np.pi])


# Infinite-chain susceptibilities: formulas against finite open chains
closed = closed_forms(polar)
series = pseudospin_series(polar)
direct = taylor(open_polarisation, 1e-4)
assert np.allclose(closed, direct[:2], rtol=1e-4, atol=0)
assert np.allclose(series[:3], direct[:3], rtol=1e-3, atol=0)
assert abs(series[3] / direct[3] - 1) < 0.02   # fourth difference: round-off

# Berry-phase mesh: second-order approach to the same limits
mesh = {n: taylor(lambda f, n=n: polarise(polar, n, f, tight), 1e-4 * 40 / n)
        for n in (40, 80, 160)}
ratio = (mesh[80][:2] - closed) / (mesh[160][:2] - closed)
extrap = (4 * mesh[160][:2] - mesh[80][:2]) / 3
assert np.all((ratio > 3.4) & (ratio < 4.6))
assert np.allclose(extrap, closed, rtol=1e-3, atol=0)
chi = mesh[N]


def noisy(chain, field, count=runs):
    return polarise(chain, N, np.full(count, field), loose, spread=0.2)


def d1(chain, h, count=runs):
    return wrap(noisy(chain, h, count) - noisy(chain, -h, count)) / (2 * h)


def d2(chain, h, count=runs):
    p0 = noisy(chain, 0.0, count)
    up = wrap(noisy(chain, h, count) - p0)
    down = wrap(noisy(chain, -h, count) - p0)
    return (up + down) / (2 * h**2)


# Convergence noise and predicted best steps
zero = noisy(polar, 0.0)
sigma = np.std(wrap(zero - zero[0]))
best1 = (sigma / (2 * abs(chi[2]))) ** (1 / 3)
best2 = (np.sqrt(1.5) * sigma / abs(chi[3])) ** 0.25


def expected1(h):
    return np.hypot(chi[2] * h**2, sigma / (np.sqrt(2) * h))


def expected2(h):
    return np.hypot(chi[3] * h**2, np.sqrt(1.5) * sigma / h**2)


scan = []
for factor in (0.5, 1.0, 2.0):
    x, y = factor * best1, factor * best2
    e1 = np.sqrt(np.mean((d1(polar, x) - chi[0])**2))
    e2 = np.sqrt(np.mean((d2(polar, y) - chi[1])**2))
    scan.append((factor, e1, expected1(x), e2, expected2(y)))
    assert abs(e1 / expected1(x) - 1) < 0.25   # sampling, field-dependent noise
    assert abs(e2 / expected2(y) - 1) < 0.25
assert scan[1][1] < min(scan[0][1], scan[2][1])
assert scan[1][3] < min(scan[0][3], scan[2][3])

# Pilot: one noisy calculation at each field, no knowledge of the answer
pilot = 3e-4
p0 = noisy(polar, 0.0, 1)[0]
q1, q2 = [], []
for h in (pilot, 2 * pilot):
    up = wrap(noisy(polar, h, 1)[0] - p0)
    down = wrap(noisy(polar, -h, 1)[0] - p0)
    q1.append((up - down) / (2 * h))
    q2.append((up + down) / (2 * h**2))
chi3_pilot = (q1[1] - q1[0]) / (3 * pilot**2)
chi4_pilot = (q2[1] - q2[0]) / (3 * pilot**2)
raw1 = (sigma / (2 * abs(chi3_pilot))) ** (1 / 3)
raw2 = (np.sqrt(1.5) * sigma / abs(chi4_pilot)) ** 0.25
assert abs(raw1 / best1 - 1) < 0.1 and abs(raw2 / best2 - 1) < 0.1
h1, h2 = float(f"{raw1:.1e}"), float(f"{raw2:.1e}")

# Final extraction from one fresh set of polarisations
pa, pb = noisy(polar, h1, 1)[0], noisy(polar, -h1, 1)[0]
pc, pd = noisy(polar, h2, 1)[0], noisy(polar, -h2, 1)[0]
pz = noisy(polar, 0.0, 1)[0]
got1 = wrap(pa - pb) / (2 * h1)
got2 = (wrap(pc - pz) + wrap(pd - pz)) / (2 * h2**2)
assert abs(got1 - chi[0]) < 4 * expected1(h1)
assert abs(got2 - chi[1]) < 4 * expected2(h2)

# Both inversion-symmetric chains, at two fields each
symmetric = {"Delta=0": (0.12, 0.08, 0.0), "t1=t2=0.10": (0.10, 0.10, 0.05)}
nulls = {}
for name, chain in symmetric.items():
    nulls[name] = []
    for h in (2e-4, 4e-4):
        p = polarise(chain, N, [0.0, h, -h], tight)
        value = np.sum(wrap(p[1:] - p[0])) / (2 * h**2)
        assert abs(value) < 1e-6
        nulls[name].append(value)
null_noise = d2(symmetric["Delta=0"], h2)
null_mean, null_rms = np.mean(null_noise), np.std(null_noise)
assert abs(null_mean) < 0.2 * null_rms
assert null_rms < 0.01 * abs(chi[1])

gap = 2 * np.sqrt(polar[2]**2 + (polar[0] - polar[1])**2)
F = sc.physical_constants['atomic unit of electric field'][0]
print(f"a = {a} bohr; t1, t2, Delta = {polar} Ha")
print(f"k points N = {N}; residual tolerance = {loose:.0e} Ha")
print(f"gap = {gap:.5f} Ha; restarts = {runs}")
print("Infinite chain (a.u.): closed form / series / open chain")
for j in range(4):
    first = f"{closed[j]:.6f}" if j < 2 else "-"
    print(f" chi{j+1}: {first} / {series[j]:.7g} / {direct[j]:.7g}")
print("Berry-phase mesh (a.u.): chi1, chi2")
for n in mesh:
    print(f" N={n}: {mesh[n][0]:.6f}, {mesh[n][1]:.5f}")
print(f" extrapolated from 80,160: {extrap[0]:.6f}, {extrap[1]:.5f}")
print(f" error ratio 80/160: {ratio[0]:.3f}, {ratio[1]:.3f}")
off = 100 * (chi[:2] / closed - 1)
print(f" mesh error at N=40: {off[0]:.3f} %, {off[1]:.3f} %")
print(f"N=40: chi3 = {chi[2]:.5g}, chi4 = {chi[3]:.5g} a.u.")
print(f"noise sigma of P = {sigma:.3e} e")
print(f"best h1 = {best1:.3e}, h2 = {best2:.3e} a.u.")
print("rms error (a.u.), measured / predicted")
for f, e1, x1, e2, x2 in scan:
    print(f" {f} h1, chi1: {e1:.2e} / {x1:.2e}")
    print(f" {f} h2, chi2: {e2:.2e} / {x2:.2e}")
print(f"pilot fields = {pilot:.1e}, {2*pilot:.1e} a.u.")
print(f" pilot D1 = {q1[0]:.7f}, {q1[1]:.7f} a.u.")
print(f" pilot D2 = {q2[0]:.5f}, {q2[1]:.5f} a.u.")
print(f" pilot chi3 = {chi3_pilot:.4g}, chi4 = {chi4_pilot:.4g} a.u.")
print(f"chosen h1 = {h1:.1e} a.u. = {h1*F:.3e} V/m")
print(f"chosen h2 = {h2:.1e} a.u. = {h2*F:.3e} V/m")
print(f"N a h2 = {N*a*h2:.4f} Ha; 2 N a pilot = {2*N*a*pilot:.4f} Ha")
print(f"P(+h1) = {pa:.14f} e")
print(f"P(-h1) = {pb:.14f} e")
print(f"P(+h2) = {pc:.14f} e")
print(f"P(-h2) = {pd:.14f} e")
print(f"P(0)   = {pz:.14f} e")
print(f"chi1 = {got1:.6f} a.u.; N=40 reference {chi[0]:.6f}")
print(f"chi2 = {got2:.4f} a.u.; N=40 reference {chi[1]:.4f}")
print(f"chi1 = {got1*sc.e/F:.4e} C m/V")
print(f"chi2 = {got2*sc.e/F**2:.4e} C m^2/V^2")
print("Inversion: D2 at h = 2e-4 and 4e-4 a.u.")
for name, v in nulls.items():
    print(f" {name}: {v[0]:.1e}, {v[1]:.1e} a.u.")
print(f"Delta=0 with noise at h2: mean D2 = {null_mean:.1e} a.u.")
print(f" rms of one D2 = {null_rms:.1e} a.u.")
print("PASS")
```

It prints:

```
a = 5.0 bohr; t1, t2, Delta = (0.12, 0.08, 0.05) Ha
k points N = 40; residual tolerance = 1e-09 Ha
gap = 0.12806 Ha; restarts = 600
Infinite chain (a.u.): closed form / series / open chain
 chi1: 6.573966 / 6.573966 / 6.573966
 chi2: 31.086095 / 31.08609 / 31.0861
 chi3: - / 25175.1 / 25175.1
 chi4: - / 281930.9 / 281898.2
Berry-phase mesh (a.u.): chi1, chi2
 N=40: 6.531760, 30.39980
 N=80: 6.563242, 30.90560
 N=160: 6.571274, 31.04038
 extrapolated from 80,160: 6.573951, 31.08530
 error ratio 80/160: 3.984, 3.948
 mesh error at N=40: -0.642 %, -2.208 %
N=40: chi3 = 22513, chi4 = 2.2816e+05 a.u.
noise sigma of P = 1.041e-10 e
best h1 = 1.322e-05, h2 = 1.537e-04 a.u.
rms error (a.u.), measured / predicted
 0.5 h1, chi1: 1.18e-05 / 1.12e-05
 0.5 h2, chi2: 2.37e-02 / 2.16e-02
 1.0 h1, chi1: 6.77e-06 / 6.82e-06
 1.0 h2, chi2: 7.57e-03 / 7.63e-03
 2.0 h1, chi1: 1.60e-05 / 1.60e-05
 2.0 h2, chi2: 2.16e-02 / 2.16e-02
pilot fields = 3.0e-04, 6.0e-04 a.u.
 pilot D1 = 6.5337896, 6.5399188 a.u.
 pilot D2 = 30.42006, 30.48260 a.u.
 pilot chi3 = 2.27e+04, chi4 = 2.316e+05 a.u.
chosen h1 = 1.3e-05 a.u. = 6.685e+06 V/m
chosen h2 = 1.5e-04 a.u. = 7.713e+07 V/m
N a h2 = 0.0300 Ha; 2 N a pilot = 0.1200 Ha
P(+h1) = -0.40058481259039 e
P(-h1) = -0.40075463843467 e
P(+h2) = -0.39968920665336 e
P(-h2) = -0.40164888655178 e
P(0)   = -0.40066973090888 e
chi1 = 6.531763 a.u.; N=40 reference 6.531760
chi2 = 30.4136 a.u.; N=40 reference 30.3998
chi1 = 2.0351e-30 C m/V
chi2 = 1.8428e-41 C m^2/V^2
Inversion: D2 at h = 2e-4 and 4e-4 a.u.
 Delta=0: 1.7e-09, 2.6e-10 a.u.
 t1=t2=0.10: 0.0e+00, 0.0e+00 a.u.
Delta=0 with noise at h2: mean D2 = -4.7e-04 a.u.
 rms of one D2 = 9.8e-03 a.u.
PASS
```
